# Elliott's Continuum Absorption and the Finite Step at a Direct Gap

## Definitions and conventions

Hartree atomic units are used ($\hbar=m_0=e=1$, speed of light $c\simeq137$) unless another unit is written. A crystal of volume $V$ has a filled valence band and an empty conduction band, both isotropic and parabolic near a direct gap $E_g$. Let $\mu$ be the reduced electron-hole mass, $\varepsilon$ the static dielectric constant, $n_r$ the refractive index, held fixed, and

$$a=\frac{\varepsilon}{\mu},\qquad R=\frac{\mu}{2\varepsilon^2}=\frac{1}{2\mu a^2},\qquad E=\omega-E_g,\qquad k=\sqrt{2\mu E},\qquad \eta=\frac1{ka}=\sqrt{\frac RE}.$$

Here $a$ is the exciton radius and $R$ its binding energy; $k$ and $\eta$ are used for $E>0$. The squared momentum matrix element along the light polarization, per spin channel, is $M^2=|\mathbf e\cdot\mathbf p_{cv}|^2$.

**Assumptions.** (i) $M^2$ is nonzero and independent of wave vector. (ii) Electron and hole attract through $-1/(\varepsilon r)$. (iii) Exchange between them, the photon momentum, other bands and free carriers are neglected. (iv) Light acts to lowest order.

**Theorem.** Under these assumptions the absorption coefficient above the gap is

$$\alpha(\omega)=\alpha_{\rm free}(\omega)\,S(E),\qquad S=\frac{2\pi\eta}{1-e^{-2\pi\eta}},\qquad \alpha_{\rm free}=\frac{8\pi^2M^2}{n_rc\,\omega}\,\frac{\mu\sqrt{2\mu E}}{2\pi^2}.$$

As $E\to0^+$ it tends to the finite value

$$\alpha_0=\frac{8\pi M^2\mu^2}{n_rc\,E_g\,\varepsilon}.$$

The bound lines just below the gap have the same mean strength. The step therefore belongs to the continuum part; the total absorption, seen at a finite resolution much smaller than $R$, shows no step at $E_g$: within a few resolution widths on either side it stays close to $\alpha_0$.

## Lemma 1: absorption measures the pair density at contact

**Statement.** With $\phi_\lambda(\mathbf r)$ the normalized relative wavefunctions and $E_\lambda$ their energies from the gap,

$$\alpha=K(\omega)D(E),\qquad K=\frac{8\pi^2M^2}{n_rc\,\omega},\qquad D(E)=\sum_\lambda|\phi_\lambda(0)|^2\,\delta(E-E_\lambda).$$

**Proof.** A field $F\cos\omega t$ along $\mathbf e$ follows from the vector potential $A=-(cF/\omega)\sin\omega t$. The electrons, of charge $-1$, feel $H'=A\,\mathbf e\cdot\mathbf P/c$, where $\mathbf P$ is their total momentum. The part varying as $e^{-i\omega t}$, which causes absorption, has magnitude $F/(2\omega)$ times $\mathbf e\cdot\mathbf P$. The golden rule gives the rate $2\pi(F^2/4\omega^2)|\langle f|\mathbf e\cdot\mathbf P|0\rangle|^2\delta(\omega-\omega_f)$. Each transition takes energy $\omega$, so the absorbed power per volume is

$$\frac{\pi F^2}{2\omega V}\sum_f|\langle f|\mathbf e\cdot\mathbf P|0\rangle|^2\delta(\omega-\omega_f).$$

Macroscopically this power is $\omega\varepsilon_2F^2/(8\pi)$, with $\varepsilon_2$ the imaginary part of the dielectric function. Equating the two,

$$\varepsilon_2=\frac{4\pi^2}{\omega^2V}\sum_f|\langle f|\mathbf e\cdot\mathbf P|0\rangle|^2\delta(\omega-\omega_f).$$

A wave with complex index $n_r+i\kappa$ has intensity $e^{-2\omega\kappa z/c}$, and $\varepsilon_2=2n_r\kappa$. Hence $\alpha=2\omega\kappa/c=\omega\varepsilon_2/(n_rc)$.

A pair of zero total momentum is a superposition of vertical transitions with amplitudes $A_{\mathbf k}$. Define $\phi(\mathbf r)=V^{-1/2}\sum_{\mathbf k}A_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$. It is normalized when $\sum|A_{\mathbf k}|^2=1$. The kinetic energy $k^2/2\mu$ and the attraction, transformed to $\mathbf r$, give

$$\left(-\frac{\nabla^2}{2\mu}-\frac1{\varepsilon r}\right)\phi=E\phi.$$

Since the matrix element is constant, the transition amplitude is $\mathbf e\cdot\mathbf p_{cv}\sum_{\mathbf k}A^*_{\mathbf k}=\sqrt V\,\mathbf e\cdot\mathbf p_{cv}\,\phi^*(0)$. Without exchange the two spin channels add, so the squared strength is $2VM^2|\phi(0)|^2$. Inserting it in $\varepsilon_2$ and then in $\alpha$ proves the lemma. $\square$

Light thus creates electron and hole at the same place, and attraction makes it more likely to find them there.

**The case without attraction.** Plane waves have $|\phi(0)|^2=1/V$. With $k\,dk=\mu\,dE$,

$$D_{\rm free}=\int\frac{4\pi k^2dk}{(2\pi)^3}\,\delta\!\left(E-\frac{k^2}{2\mu}\right)=\frac{\mu k}{2\pi^2}\propto\sqrt E .$$

This is the square-root onset, caused by the vanishing number of states.

## Lemma 2: the Coulomb wave near and far

States of angular momentum $l$ vary as $r^l$ near the origin, so only $l=0$ contributes to $D$. Put $\phi=u(r)/(\sqrt{4\pi}\,r)$. Then

$$u''+\left(k^2+\frac2{ar}\right)u=0,\qquad u(0)=0.$$

**Statement.** The solution with $u'(0)=1$ oscillates at large $r$ with amplitude $B$, where $k^2B^2=(1-e^{-2\pi\eta})/(2\pi\eta)=1/S$.

**Proof.** Try

$$u=N\,r\int_{-1}^{1}e^{ikrv}w(v)\,dv,\qquad w=\left(\frac{1+v}{1-v}\right)^{i\eta}.$$

Two derivatives of the product of $r$ and the integral give

$$u''+\left(k^2+\frac2{ar}\right)u=N\int_{-1}^{1}e^{ikrv}w\left[2ikv+k^2r(1-v^2)+\frac2a\right]dv.$$

In the middle term $k^2r\,e^{ikrv}=-ik\,\partial_ve^{ikrv}$. Integrate by parts; the boundary terms vanish through $1-v^2$. Because $w'=2i\eta w/(1-v^2)$, the middle term becomes

$$ik\int e^{ikrv}\,\partial_v[(1-v^2)w]\,dv=\int e^{ikrv}w\,(-2ikv-2k\eta)\,dv.$$

The bracket has become $2/a-2k\eta$, which is zero. So $u$ solves the equation.

*Slope at the origin.* There $u'(0)=N\,I$ with $I=\int_{-1}^1w\,dv$. Substituting $v=\tanh(s/2)$,

$$I=\int_{-\infty}^{\infty}f(s)\,ds,\qquad f(s)=\frac{e^{i\eta s}}{2\cosh^2(s/2)}.$$

Shifting $s$ by $2\pi i$ multiplies $f$ by $e^{-2\pi\eta}$. A rectangle between the real line and the shifted line encloses one pole, at $s=i\pi$; its short sides vanish at infinity. With $s=i\pi+\delta$, $f\simeq-2e^{-\pi\eta}(1+i\eta\delta)/\delta^2$, so the residue is $-2i\eta e^{-\pi\eta}$. Therefore

$$I(1-e^{-2\pi\eta})=2\pi i(-2i\eta e^{-\pi\eta})=4\pi\eta e^{-\pi\eta},\qquad I=\frac{2\pi\eta}{\sinh\pi\eta}.$$

The condition $u'(0)=1$ fixes $N=\sinh(\pi\eta)/(2\pi\eta)$.

*Amplitude at large distance.* For large $kr$ the rapid phase leaves contributions from the ends of the $v$ interval. Near $v=1$ put $v=1-q$, so $w\simeq(2/q)^{i\eta}$. Turning the $q$ integral onto the negative imaginary axis, where the exponential decays, gives

$$e^{ikr}2^{i\eta}\int_0^\infty e^{-ikrq}q^{-i\eta}dq=e^{ikr}2^{i\eta}\,\Gamma(1-i\eta)\,(ikr)^{-1+i\eta}.$$

Its modulus is $|\Gamma(1-i\eta)|e^{-\pi\eta/2}/(kr)$. The other end gives the complex conjugate, so the sum oscillates with twice this modulus. The reflection formula gives $|\Gamma(1-i\eta)|^2=i\eta\,\pi/\sin(i\pi\eta)=\pi\eta/\sinh\pi\eta$. Multiplying by $Nr$,

$$B=\frac{\sinh\pi\eta}{2\pi\eta}\cdot\frac2k\sqrt{\frac{\pi\eta}{\sinh\pi\eta}}\,e^{-\pi\eta/2}=\frac1k\sqrt{\frac{\sinh\pi\eta}{\pi\eta}\,e^{-\pi\eta}}.$$

Since $2\sinh(\pi\eta)e^{-\pi\eta}=1-e^{-2\pi\eta}$, the statement follows. $\square$

Direct radial integration at $E/R=0.16$, $1$ and $9$ gives $S=15.708$, $6.295$ and $2.389$, in agreement with the formula to these digits.

## Proof of the theorem above the gap

Enclose the relative motion in a sphere of large radius $L$, with $u(L)=0$. The phase of the wave is $kr+\eta\ln(2kr)$ plus a term independent of $r$. The allowed $k$ therefore have density $L/\pi$, with a relative correction of order $\ln L/L$ that vanishes as $L\to\infty$. Normalization, $\int u^2dr=1$, makes the squared amplitude $2/L$ in the same limit. The squared slope at the origin is then $2/(LB^2)$, and $|\phi(0)|^2=u'(0)^2/4\pi$. With $dk/dE=\mu/k$,

$$D=\frac1{4\pi}\,\frac2{LB^2}\,\frac L\pi\,\frac\mu k=\frac{\mu}{2\pi^2kB^2}=\frac{\mu k}{2\pi^2}\,S .$$

This proves $\alpha=\alpha_{\rm free}S$. Now insert $S$ and $\eta=1/(ka)$:

$$D=\frac{\mu k}{2\pi^2}\,\frac{2\pi}{ka}\,\frac1{1-e^{-2\pi\eta}}=\frac{D_0}{1-e^{-2\pi\sqrt{R/E}}},\qquad D_0=\frac{\mu}{\pi a}=\frac1{2\pi a^3R}.$$

The factor $k$ from the number of states has cancelled the $1/k$ from the contact density. At the edge the exponential vanishes, and $\alpha_0=K(E_g)\,\mu^2/(\pi\varepsilon)$ is the stated limit. $\square$

**Shape above the edge.** The relative rise of $D$ over $D_0$ is $1/(e^{2\pi\sqrt{R/E}}-1)$. As $E\to0^+$ it vanishes faster than any power of $E$, since an exponential of $E^{-1/2}$ outgrows every power of $1/E$. At $E=R$ it is only 0.19%. The coefficient $\alpha$ also carries the slow factor $1/\omega$.

**High energy.** With $z=2\pi\eta$ small, $S=z/(1-e^{-z})=1+z/2+z^2/12+\dots$, so

$$S\simeq1+\pi\sqrt{R/E}.$$

The return to the free result is slow, because the correction falls as the inverse square root of energy.

**Weak attraction.** Let $\varepsilon\to\infty$ with $n_r$ and the other parameters held fixed. The step height falls as $1/\varepsilon$ and the energy scale $R$ as $1/\varepsilon^2$. At any fixed $E>0$ the free absorption returns, yet for every finite $\varepsilon$ the limit $E\to0^+$ is nonzero. For the ratio $S=\alpha/\alpha_{\rm free}$ the two limits do not commute: it tends to 1 if $\varepsilon\to\infty$ is taken first and diverges if $E\to0^+$ is taken first. For $\alpha$ itself both orders give zero.

## Lemma 3: the lines below the gap

**Statement.** The bound $s$ states have $E_n=-R/n^2$ and $|\phi_n(0)|^2=1/(\pi a^3n^3)$.

**Proof.** Add the centrifugal term $-l(l+1)u/r^2$ to the radial equation, with real $l\ge0$, and write $k^2=-q^2$. Put $u=r^{l+1}e^{-qr}\sum_jc_jr^j$. Matching powers gives

$$(j+1)(j+2l+2)\,c_{j+1}=2\left[q(j+l+1)-\frac1a\right]c_j .$$

An endless series grows as $e^{2qr}$, so a bound state needs it to stop at some $j$. Then $q=1/(na)$ with $n=j+l+1$, and $E=-q^2/2\mu=-R/n^2$.

Write the equation as $-u''+l(l+1)u/r^2-2u/(ar)=-u/(n^2a^2)$. The derivative of an eigenvalue is the mean of the derivative of its operator. Differentiating with respect to $l$ at fixed $j$ gives $(2l+1)\langle r^{-2}\rangle=2/(n^3a^2)$, hence $\langle r^{-2}\rangle=2/(n^3a^2)$ at $l=0$.

Finally take the $l=0$ equation in the form $u''-q^2u+2u/(ar)=0$, multiply it by $u'$ and integrate over $r$. The first term gives $-u'(0)^2/2$, and the term in $q^2$ gives zero because $u$ vanishes at both ends. The last, by parts, is $(2/a)\int uu'/r\,dr=\langle r^{-2}\rangle/a$. So $u'(0)^2=2\langle r^{-2}\rangle/a=4/(n^3a^3)$. Division by $4\pi$ gives the result. $\square$

**Continuity at the gap.** Neighbouring lines are separated by

$$E_{n+1}-E_n=R\,\frac{2n+1}{n^2(n+1)^2}\simeq\frac{2R}{n^3}.$$

Strength divided by spacing is

$$\frac{1/(\pi a^3n^3)}{2R/n^3}=\frac1{2\pi a^3R}=D_0,$$

the value at the start of the continuum. Let the resolution be a Gaussian of standard deviation $\sigma\ll R$. The lines within $\sigma$ of the gap have $n\gtrsim\sqrt{R/\sigma}$, so their spacing is at most of order $2\sigma\sqrt{\sigma/R}$, much smaller than $\sigma$. Their sum becomes an integral with density $D_0$. At the gap the lines supply half of $D_0$ and the continuum the other half, which proves the last claim of the theorem. $\square$

Diagonalizing the relative motion in a sphere of radius $150a$ tests this without using the formulas for lines or continuum. With $\sigma=0.02R$ the total at the gap is $1.003D_0$; the excess of $0.003$ is error of the radial grid, and the converged value is $1.000D_0$. States below the gap supply $0.46D_0$ instead of half, a difference that the discreteness of the sphere's own levels allows. Semiclassically their density at the gap is $\sqrt2\,(L/a)^{3/2}/(6\pi R)\simeq138/R$, so one level contributes about $0.14D_0$ there, and the division is uncertain by about half of that.

## Worked example: a gallium arsenide film

Take rough typical values for GaAs at low temperature: electron mass 0.067, heavy-hole mass 0.50, $\varepsilon=12.9$, $n_r=3.6$ and $E_g=1.519$ eV. Thus $\mu=0.067\times0.50/0.567=0.0591$, and

$$R=\frac{0.0591}{2(12.9)^2}\ \text{hartree}=4.83\ \text{meV},\qquad a=\frac{12.9}{0.0591}=218\ \text{bohr}=11.6\ \text{nm}.$$

This $R$ is larger than the measured binding energy, about 4.2 meV. The value $\varepsilon=12.9$ is a room-temperature one (about 12.4 at low temperature), the heavy-hole mass varies with direction from about 0.35 to 0.9, and the real exciton averages over heavy and light holes, with a reduced mass near 0.046. The energy scales below are those of the model.

The conduction state is $s$-like and the valence state $p$-like, with coupling $P=\langle S|p_x|X\rangle$ and $E_P=2|P|^2=25$ eV. Averaging a normalized $p$-like state over directions leaves one third of $|P|^2$, so $M^2=E_P/6=0.153$ in atomic units. This gives $K(E_g)=0.439$ and

$$\alpha_0=\frac{0.439\times(0.0591)^2}{\pi\times12.9}=3.8\times10^{-5}\ \text{bohr}^{-1}=7.1\times10^3\ \text{cm}^{-1}.$$

The inputs are rough, so the further digits below serve only to compare values within the model. At 0.1 meV above the gap the free formula gives 164 cm$^{-1}$ and the Coulomb continuum 7146 cm$^{-1}$, a factor of 44. At 5 meV the values are 1153 and 7137 cm$^{-1}$. The Coulomb value has fallen slightly because $1/\omega$ drops by 0.3% while $D$ rises by 0.2%. At 50 meV they are 3542 and 8062 cm$^{-1}$, so the enhancement is still 2.3. Formally $S$ reaches 1.1 only at 5.1 eV, far outside the parabolic model. Fitting a square root near this gap would therefore misrepresent both height and shape.

With $\sigma=0.3$ meV, the total is 7164 cm$^{-1}$ at the gap and 7144 cm$^{-1}$ at 0.5 meV above it: no step appears. At 0.5 meV below, it is 6585 cm$^{-1}$, 8% under the value at the gap. There the lines are not yet fully merged; those with $n=2$ and $n=3$ lie $R(1/4-1/9)=0.67$ meV apart, more than $2\sigma$.

## What a real film changes

Low-temperature absorption of GaAs just above the gap is roughly $10^4$ cm$^{-1}$, the same order as the result. Among the changes of edge height computed here, the light hole gives the largest: as a separate parabolic band of mass 0.08 it would add 2.7$\times10^3$ cm$^{-1}$, or 38%. The real valence bands mix, and strain in a film can separate them, so this is a size and not a correction. Replacing static screening by the high-frequency constant 10.9 would raise the edge by 18%. At 50 meV above the gap, a two-band estimate of conduction-band nonparabolicity raises the density of states by about 6%. Coupling of light and exciton into polaritons is also left out.

**Temperature.** For a rough room-temperature width $\sigma=4$ meV, with all other parameters kept at their low-temperature values, the total at the gap is 8.2$\times10^3$ cm$^{-1}$, 15% above $\alpha_0$. The condition $\sigma\ll R$ has failed. The ground line now reaches the gap and contributes $2(R/\sigma)e^{-R^2/2\sigma^2}/\sqrt{2\pi}=0.46$ of $\alpha_0$ there. The real gap also shifts with temperature.

**Electric field.** Let the film be $d=0.5$ µm thick with residual doping $N=10^{14}$ cm$^{-3}$, fully depleted and symmetric. In SI units the field at its faces is $eNd/(2\varepsilon\varepsilon_0)=0.35$ kV/cm. This is well below $R/(ea)=4.2$ kV/cm, but it still matters. Along the field direction the potential energy $-1/(\varepsilon z)-Fz$ has its maximum at $z=1/\sqrt{\varepsilon F}$, with height $-2\sqrt{F/\varepsilon}$, here 4.0 meV below the gap. The $n=2$ state is bound by only 1.2 meV, so classically it can escape, as can the shallower states. Without the attraction, a uniform field of this size would blur the absorption edge on the scale $(F^2/2\mu)^{1/3}=0.9$ meV. By the same classical estimate the $n=2$ state can escape wherever the field exceeds about 0.033 kV/cm, which is about 91% of the thickness. The sub-meV details above were computed for zero field and may therefore change in most of the film. At the midplane only the mean field vanishes; the discrete ionized donors leave a random field of order 0.1 kV/cm there.

**Carriers.** If the residual carriers instead remained free at 10 K, their Debye length would be 78 nm, about $7a$. To first order in $a/\lambda$, static screening with this length $\lambda$ lowers the ground-state binding energy by $1/(\varepsilon\lambda)=2Ra/\lambda\simeq0.29R$, although the shape of its wavefunction changes little. Solving the screened problem fully gives $0.27R$. Shallow states extend that far and would be strongly altered or lost. An attraction of finite range also removes the strict step, since $D$ again vanishes as $E\to0^+$, although at 0.1 meV it is still within about 0.1% of $D_0$. These numbers are only indicative: the Debye sphere holds about 0.2 carriers, the plasma energy of 0.4 meV is far below $R$, so the carriers cannot follow the pair's motion statically, and at 10 K most shallow donors would in fact be neutral.

**Measurement.** At the edge $\alpha_0d=0.36$, so a single pass transmits 70%. For a free-standing film each face reflects a fraction $\mathcal R=0.32$ at normal incidence. Interference then modulates the transmission by a relative amplitude of about $2\mathcal Re^{-\alpha_0d}=0.45$, to leading order in $\mathcal Re^{-\alpha_0d}$. The exact amplitude is 0.43. The fringe period is 0.34 eV, so over a few meV the fringes act as a nearly constant factor set by their phase: the ratio of transmission with absorption to that without lies between 0.54 and 0.81 instead of at 0.70. Hence $\alpha$ must be extracted with a thin-film model that includes the fringes. The remaining values are in the numerical output.

## Table of computed values

```
TESTS
E/R=0.16: S radial 15.70796, formula 15.70797
E/R=1.00: S radial 6.29494, formula 6.29494
E/R=9.00: S radial 2.38853, formula 2.38853
E/R=-1.0: sphere 7.9897, formula 7.9788 (step units)
E/R=0.0: sphere 0.9959, formula 0.9933 (step units)
E/R=0.5: sphere 1.0027, formula 1.0002 (step units)
E/R=2.0: sphere 1.0144, formula 1.0119 (step units)
sphere total at gap, sigma 0.02 R: 1.0025 step units
  part from states below gap: 0.4603 step units
polarizability: dispersion 0.681376, field 0.681376 a.u.
INPUTS (rough typical GaAs)
masses e, hh, lh: 0.067, 0.5, 0.08 electron masses
eps static 12.9, high-frequency 10.9; index 3.6
gap 1.519 eV; E_P 25.0 eV; temperature 10.0 K
film 0.5 um; residual doping 1e+14 cm^-3
sigma: 0.3 meV at 10 K, 4.0 meV at 300 K
RESULTS
reduced mass mu: 0.05908 electron masses
M2 = 0.1531 a.u.; K at gap = 0.4390 a.u.
R = 4.831 meV; a = 11.55 nm = 218.3 bohr
edge absorption: 7146 cm^-1 = 3.782e-05 bohr^-1
E=0.1 meV: free 164, Coulomb 7146 cm^-1, S=43.670
E=1.0 meV: free 517, Coulomb 7141 cm^-1, S=13.810
E=5.0 meV: free 1153, Coulomb 7137 cm^-1, S=6.189
E=20.0 meV: free 2284, Coulomb 7390 cm^-1, S=3.235
E=50.0 meV: free 3542, Coulomb 8062 cm^-1, S=2.276
rise of D from edge to E=R: 0.187 %
S falls to 1.1 at E = 5.08 eV
broadened total, 10 K, E=-0.5 meV: 6585 cm^-1
broadened total, 10 K, E=0.0 meV: 7164 cm^-1
broadened total, 10 K, E=0.5 meV: 7144 cm^-1
NEGLECTED EFFECTS
light-hole edge absorption: 2722 cm^-1
edge with high-frequency eps: 8457 cm^-1
nonparabolic density rise at 50 meV: 6.4 %
broadened total at gap, 300 K sigma: 8249 cm^-1
kT: 0.862 meV at 10 K, 25.85 meV at 300 K
depleted-film surface field: 0.351 kV/cm
exciton field scale R/(e a): 4.18 kV/cm
field barrier top below gap: 3.96 meV
n=2 binding energy: 1.21 meV
electro-optic energy: 0.93 meV
Debye length if carriers stay free, 10 K: 78.4 nm
alpha*d at edge: 0.357; one pass passes 0.700
surface reflectance 0.319; fringe amplitude about 0.45
```
